# Why convex semilocal energies misplace localized defect levels: a program that tests the result

```python
"""
Result under test: a convex energy between integer electron numbers,
    E(n) = E(0) + n*A - (K/2)*n*(1-n),  K > 0,
puts the filled/empty defect eigenvalue K/2 above/below the level A.
When one electron can be shared with a host band edge C, with D = C - A,
    n* = 1/2 + D/K,  apparent depth = K*n*^2/2,  for |D| < K/2.
n: defect occupation; K: curvature; D: integer-state depth below C.
PBE and Hartree-Fock calculations on SiH3 test the origin of K.
Energies are in eV and lengths in angstrom unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, brentq
from scipy.special import erfc
from pyscf import gto, dft, scf, lib

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
COULOMB = HARTREE * BOHR
KB = const.k / const.e


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


# ---------- Fractional occupation of a silicon dangling-bond model ----------
bond_length = 1.48
directions = np.array([[1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
atoms = [("Si", (0.0, 0.0, 0.0))]
atoms += [("H", tuple(bond_length * d)) for d in directions]
molecule = gto.M(atom=atoms, basis="def2-svp", charge=0, spin=1, verbose=0)
last_density = None


def fractional_scf(n, hf_fraction):
    """Total energy and dangling-bond eigenvalue at spin-up occupation n."""
    global last_density
    if hf_fraction == 1:
        mf = scf.UHF(molecule)
    else:
        mf = dft.UKS(molecule)
        if hf_fraction == 0:
            mf.xc = "PBE,PBE"
        else:
            rest = 1 - hf_fraction
            mf.xc = (f"{hf_fraction:.8f}*HF + {rest:.8f}*PBE,"
                     f"{rest:.8f}*PBE")
        mf.grids.level = 1
        mf.small_rho_cutoff = 0
    mf.chkfile = None
    mf.conv_tol = 1e-9
    mf.max_cycle = 100

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, molecule.nao))
        occ[0, :8] = 1
        occ[0, 8] = n
        occ[1, :8] = 1
        return occ

    mf.get_occ = occupations
    energy = mf.kernel(dm0=last_density)
    assert mf.converged
    last_density = np.asarray(mf.make_rdm1())
    return energy * HARTREE, mf.mo_energy[0][8] * HARTREE


pbe = {n: fractional_scf(n, 0) for n in (1, 0.76, 0.75, 0.74, 0.5, 0.25, 0)}
level_pbe = pbe[1][0] - pbe[0][0]
deviation = {n: pbe[n][0] - pbe[0][0] - n * level_pbe
             for n in (0.25, 0.5, 0.75)}
assert max(deviation.values()) < 0
assert pbe[0][1] < level_pbe < pbe[1][1]
slope = (pbe[0.76][0] - pbe[0.74][0]) / 0.02
assert abs(slope - pbe[0.75][1]) < 0.01
K_bare = -8 * deviation[0.5]
eigen_spread = pbe[1][1] - pbe[0][1]
assert 0.5 < K_bare / eigen_spread < 2.0


def midpoint_deviation(hf_fraction):
    e = [fractional_scf(n, hf_fraction)[0] for n in (1, 0.5, 0)]
    return e[1] - 0.5 * (e[0] + e[2])


hf_deviation = midpoint_deviation(1)
assert hf_deviation > 0
mixing = deviation[0.5] / (deviation[0.5] - hf_deviation)
mixed_deviation = midpoint_deviation(mixing)
assert abs(mixed_deviation) < 0.2 * abs(deviation[0.5])

print("SiH3 cation to neutral, fixed geometry, def2-SVP")
show("PBE level from total energies", level_pbe, "eV", 3)
show("PBE empty eigenvalue", pbe[0][1], "eV", 3)
show("PBE half-filled eigenvalue", pbe[0.5][1], "eV", 3)
show("PBE filled eigenvalue", pbe[1][1], "eV", 3)
show("Janak slope at n=0.75", slope, "eV", 3)
show("PBE eigenvalue at n=0.75", pbe[0.75][1], "eV", 3)
for n in (0.25, 0.5, 0.75):
    show(f"PBE deviation from line, n={n}", deviation[n], "eV", 3)
show("Bare K from midpoint", K_bare, "eV", 3)
show("Bare K from eigenvalue spread", eigen_spread, "eV", 3)
show("Hartree-Fock midpoint deviation", hf_deviation, "eV", 3)
show("Hartree-Fock fraction for straight line", mixing, "", 3)
show("Mixture midpoint deviation", mixed_deviation, "eV", 3)

# ---------- Two-level model, rough silicon electron-trap parameters ----------
K, D = 0.60, 0.15
eps_r, lattice = 11.7, 5.43
grid = np.linspace(0, 1, 100001)


def shared_energy(n, depth, curvature):
    """Energy relative to an electron wholly at the host edge."""
    return -n * depth - 0.5 * curvature * n * (1 - n)


def formula(depth, curvature):
    n = np.clip(0.5 + depth / curvature, 0, 1)
    bound = depth if n == 1 else 0.5 * curvature * n**2
    return n, bound


def numerical(depth, curvature):
    values = shared_energy(grid, depth, curvature)
    i = np.argmin(values)
    return grid[i], -values[i]


scan = np.linspace(-0.5, 0.5, 101)
errors = []
for depth in scan:
    found, predicted = numerical(depth, K), formula(depth, K)
    assert np.allclose(found, predicted, atol=2e-5)
    errors.append(found[1] - max(depth, 0))
assert abs(max(errors) - K / 8) < 1e-6
assert abs(scan[np.argmax(errors)]) < 1e-12
n_star, apparent = formula(D, K)
step = 1e-3
response = (numerical(D + step, K)[1] - numerical(D - step, K)[1]) / (2 * step)
assert abs(response - n_star) < 1e-4


def coupled(depth, curvature, hopping):
    """Self-consistent diagonalization with defect-host hopping."""
    def output_occupation(n):
        h = np.array([[-depth + curvature * (n - 0.5), -hopping],
                      [-hopping, 0.0]])
        return np.linalg.eigh(h)[1][0, 0]**2
    n = brentq(lambda x: output_occupation(x) - x, 0, 1, xtol=1e-14)
    energy = shared_energy(n, depth, curvature)
    return n, -(energy - 2 * hopping * np.sqrt(n * (1 - n)))


assert np.allclose(coupled(D, K, 1e-6), (n_star, apparent), atol=1e-5)

# Equal sharing over distant sites is found without imposing equality.
M = 5
start = np.array([0.35, 0.25, 0.2, 0.15, 0.05])
sites = minimize(lambda q: np.sum(-0.5 * K * q * (1 - q)), start,
                 method="SLSQP", bounds=[(0, 1)] * M,
                 constraints={"type": "eq", "fun": lambda q: q.sum() - 1},
                 options={"ftol": 1e-13})
assert sites.success
assert abs(sites.fun + 0.5 * K * (1 - 1 / M)) < 1e-6

# Born polarization energy of a unit charge in a cavity, by field integral.
radius = COULOMB * (1 - 1 / eps_r) / (K_bare - K)
field_change = quad(lambda r: 0.5 * COULOMB * (1 / eps_r - 1) / r**2,
                    radius, np.inf)[0]
assert abs(K_bare + 2 * field_change - K) < 1e-6
assert 1.5 < radius < 5.0

print("Silicon trap, rough model parameters")
show("Curvature K", K, "eV", 2)
show("Integer-state depth D", D, "eV", 2)
show("Cavity radius linking bare K to K", radius, "A", 2)
show("Empty eigenvalue relative to edge", -D - K / 2, "eV", 3)
show("Filled eigenvalue before spill", -D + K / 2, "eV", 3)
show("Defect occupation after spill", n_star, "", 3)
show("Apparent depth", apparent, "eV")
show("Excess depth from spill", apparent - D, "eV")
show("Largest spill error, at D=0", max(errors), "eV")
show("Five-site sharing energy shift", sites.fun, "eV", 3)
for temperature in (300, 1300):
    thermal = KB * temperature
    show(f"Spill Boltzmann factor, {temperature} K",
         np.exp((apparent - D) / thermal), "", 2)
    show(f"K/2 Boltzmann factor, {temperature} K",
         np.exp(K / 2 / thermal), "", 1)
deep = 0.45
deep_n, deep_bound = numerical(deep, K)
assert deep_n == 1
show("Deeper level: total-energy depth", deep_bound, "eV", 3)
show("Deeper level: filled-eigenvalue depth", deep - K / 2, "eV", 3)

# ---------- Sizes of neglected effects ----------
edge_error = 0.30
edge_n, edge_depth = numerical(D - edge_error, K)
hopping = 0.02
hop_n, hop_depth = coupled(D, K, hopping)
linear_h = np.array([[-D, -hopping], [-hopping, 0]])
linear_depth = -np.linalg.eigvalsh(linear_h)[0]

relaxation = 0.10
vertical_depth = D - relaxation
relaxed = minimize(
    lambda v: shared_energy(v[0], vertical_depth, K) + 0.5 * v[1]**2
    - np.sqrt(2 * relaxation) * v[0] * v[1],
    [0.5, 0.1], bounds=[(0, 1), (-2, 2)], method="L-BFGS-B",
    options={"ftol": 1e-15, "gtol": 1e-9})
assert abs(-relaxed.fun - formula(D, K - 2 * relaxation)[1]) < 1e-6


def cubic_madelung(eta):
    """Minus the Ewald potential of a unit charge, background and images."""
    r = np.arange(-5, 6)
    vectors = np.array(np.meshgrid(r, r, r)).reshape(3, -1).T
    length = np.linalg.norm(vectors, axis=1)
    length = length[length > 0]
    g2 = (2 * np.pi * length)**2
    potential = np.sum(erfc(eta * length) / length)
    potential += 4 * np.pi * np.sum(np.exp(-g2 / (4 * eta**2)) / g2)
    return -(potential - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))


madelung = cubic_madelung(2.0)
assert abs(madelung - cubic_madelung(2.5)) < 1e-8
critical_edge = madelung * COULOMB / (eps_r * (K / 2 - D))


def image_energy(edge):
    return madelung * COULOMB / (2 * eps_r * edge)


for factor, spills in ((0.98, False), (1.02, True)):
    s = image_energy(factor * critical_edge)
    best = grid[np.argmin(shared_energy(grid, D, K) - s * grid**2)]
    assert (best < 1) == spills

mass_long, mass_trans, valleys = 0.92, 0.19, 6
mass_dos = valleys**(2 / 3) * (mass_long * mass_trans**2)**(1 / 3)
kinetic = 0.5 * HARTREE * BOHR**2 / mass_dos


def finite_cell(repeats):
    """Occupation and image-corrected depth, including host-band filling."""
    edge = repeats * lattice
    s = image_energy(edge)
    fermi = kinetic * (3 * np.pi**2 / edge**3)**(2 / 3)
    values = (shared_energy(grid, D, K) - s * grid**2
              + 0.6 * fermi * (1 - grid)**(5 / 3))
    i = np.argmin(values)
    return grid[i], -values[i] - s, s, fermi


print("Neglected effects, same trap")
show("Host edge too low by", edge_error, "eV", 2)
show("  defect occupation then", edge_n, "", 3)
show("  apparent depth then", edge_depth, "eV")
show("Hopping tested", hopping, "eV", 3)
show("  convex-model depth", hop_depth, "eV")
show("  linear-model depth", linear_depth, "eV")
show("Relaxation energy tested", relaxation, "eV", 2)
show("  occupation at same relaxed D", relaxed.x[0], "", 3)
show("  apparent depth", -relaxed.fun, "eV")
show("Critical cell edge, images only", critical_edge, "A", 1)
for repeats in (3, 5, 10):
    occupation, corrected, s, fermi = finite_cell(repeats)
    assert corrected >= D - 1e-10
    print(f"{8 * repeats**3} atoms: n={occupation:.3f}, "
          f"depth={corrected:.4f} eV")
    print(f"  image={s:.4f} eV, full-electron Fermi energy={fermi:.4f} eV")
host_curvature = K / 216
host_depth = numerical(D, K + host_curvature)[1]
show("Depth change from host curvature K/216", host_depth - apparent, "eV", 5)


def rough_gap(temperature):
    return 1.17 - 4.7e-4 * temperature**2 / (temperature + 636)


show("Rough gap change, 300 to 1300 K", rough_gap(1300) - rough_gap(300),
     "eV", 2)
print("checks complete")
```

Running it gives:

```
SiH3 cation to neutral, fixed geometry, def2-SVP
PBE level from total energies: -9.042 eV
PBE empty eigenvalue: -12.454 eV
PBE half-filled eigenvalue: -9.090 eV
PBE filled eigenvalue: -5.392 eV
Janak slope at n=0.75: -7.250 eV
PBE eigenvalue at n=0.75: -7.250 eV
PBE deviation from line, n=0.25: -0.661 eV
PBE deviation from line, n=0.5: -0.897 eV
PBE deviation from line, n=0.75: -0.680 eV
Bare K from midpoint: 7.177 eV
Bare K from eigenvalue spread: 7.062 eV
Hartree-Fock midpoint deviation: 0.174 eV
Hartree-Fock fraction for straight line: 0.838
Mixture midpoint deviation: 0.002 eV
Silicon trap, rough model parameters
Curvature K: 0.60 eV
Integer-state depth D: 0.15 eV
Cavity radius linking bare K to K: 2.00 A
Empty eigenvalue relative to edge: -0.450 eV
Filled eigenvalue before spill: 0.150 eV
Defect occupation after spill: 0.750
Apparent depth: 0.1687 eV
Excess depth from spill: 0.0187 eV
Largest spill error, at D=0: 0.0750 eV
Five-site sharing energy shift: -0.240 eV
Spill Boltzmann factor, 300 K: 2.07
K/2 Boltzmann factor, 300 K: 109591.8
Spill Boltzmann factor, 1300 K: 1.18
K/2 Boltzmann factor, 1300 K: 14.6
Deeper level: total-energy depth: 0.450 eV
Deeper level: filled-eigenvalue depth: 0.150 eV
Neglected effects, same trap
Host edge too low by: 0.30 eV
  defect occupation then: 0.250
  apparent depth then: 0.0187 eV
Hopping tested: 0.020 eV
  convex-model depth: 0.1864 eV
  linear-model depth: 0.1526 eV
Relaxation energy tested: 0.10 eV
  occupation at same relaxed D: 0.875
  apparent depth: 0.1531 eV
Critical cell edge, images only: 23.3 A
216 atoms: n=1.000, depth=0.1500 eV
  image=0.1072 eV, full-electron Fermi energy=0.1295 eV
1000 atoms: n=0.965, depth=0.1504 eV
  image=0.0643 eV, full-electron Fermi energy=0.0466 eV
8000 atoms: n=0.846, depth=0.1565 eV
  image=0.0322 eV, full-electron Fermi energy=0.0117 eV
Depth change from host curvature K/216: 0.00026 eV
Rough gap change, 300 to 1300 K: -0.37 eV
checks complete
```
